## Appendix: The linearised exponent in impulse thermal breakdown

**Premises.** A dielectric with constant heat capacity $C$ per volume carries a uniform field $F(t)$. Its conductivity is field-independent and follows $\sigma(T)=\sigma_\infty e^{-W/kT}$, with $k$ the Boltzmann constant and $W$ the activation energy. Heating starts at $T_0$, and breakdown is defined as the arrival at a temperature $T_m>T_0$. Heat conduction is neglected on the premise $t\ll Cd^2/\kappa$, with $d$ the thickness and $\kappa$ the thermal conductivity. The heat balance

$$C\,\frac{dT}{dt}=\sigma(T)F^2$$

then contains no thickness, and it separates into

$$J\equiv\int_0^{t_c}F^2\,dt=\frac{C}{\sigma(T_0)}\int_{T_0}^{T_m}\exp\left[\frac{W}{k}\left(\frac1T-\frac1{T_0}\right)\right]dT .$$

**Where the assumption enters.** The usual result replaces the exponent by its tangent at $T_0$, $-W(T-T_0)/kT_0^2$. The integral now converges for $T_m\to\infty$, and in that limit

$$J_0=\frac{C\,kT_0^2}{W\sigma(T_0)} .$$

A step field gives $J=F^2t_b$, hence $F^2t_b=J_0$. A linear ramp $F=F_ct/t_c$ gives $J=F_c^2t_c/3$, hence $F_c^2t_c=3J_0$.

**The first correction.** Keep the full exponent and set

$$u=\frac{W}{k}\left(\frac1{T_0}-\frac1T\right),\qquad \varepsilon=\frac{kT_0}{W}.$$

Then $T=T_0/(1-\varepsilon u)$ and $dT=\varepsilon T_0\,(1-\varepsilon u)^{-2}du$, so that

$$\frac{J}{J_0}=\int_0^{u_m}\frac{e^{-u}}{(1-\varepsilon u)^2}\,du,\qquad u_m=\frac{1-T_0/T_m}{\varepsilon}.$$

Hold $T_m/T_0$ fixed as $\varepsilon\to0$. Over the whole range $\varepsilon u\le 1-T_0/T_m<1$, so $(1-\varepsilon u)^{-2}$ expands as $1+2\varepsilon u$ with a remainder bounded by a constant times $\varepsilon^2u^2$. Moving the upper limit of the expanded terms to infinity changes them by amounts that vanish exponentially in $1/\varepsilon$. With $\int_0^\infty u\,e^{-u}du=1$,

$$\frac{J}{J_0}=1+2\varepsilon+O(\varepsilon^2).$$

The sign follows from the convexity of $1/T$: the tangent overstates $\sigma$ at every $T>T_0$, and so understates the time to breakdown. The factor multiplies both $F^2t_b$ and $F_c^2t_c$, so their ratio of 3 at equal $J$ survives. At fixed ramp time, $F_c\propto\sqrt J$ rises by the factor $1+\varepsilon+O(\varepsilon^2)$.

**Size for NaCl at 600 K.** The model crystal has assumed values $W=$ 1.0 eV, $\sigma(T_0)=$ 10⁻⁵ S/m, $C=$ 2.0 J/(cm³ K), $T_m=$ 1000 K and $d=$ 2 mm. The compiled $\kappa=$ 7.1 W/(m K) at 300 K (Toher 2017) is assumed to hold at 600 K. The ramp lasts $t_c=$ 5 ms, less than a hundredth of $Cd^2/\kappa=$ 1.13 s.

Here $\varepsilon=$ 0.0517, which gives:

| Quantity | Tangent, $T_m\to\infty$ | First correction | Full integral to $T_m$ |
|---|---|---|---|
| $J/J_0$ | 1 | 1.103 | 1.123 |
| $F_c$ (V/m) | 6.10 × 10⁷ | 6.42 × 10⁷ | 6.46 × 10⁷ |

The first correction raises $J$ by 10.3 percent and the breakdown field by 5.17 percent. It supplies 84 percent of the increase in $J$ found from the full integral.